\section*{Kittel's square-root law for ferroelectric stripe domains and its limits, part 1}

(Sections cited here and not found follow in the second part.)

\section{The square-root law}

\subsection{Result}

A ferroelectric film of thickness $d$ lies between two thick dielectrics. Its polarization points along the film normal and alternates between $+P$ and $-P$ in flat stripes of equal width $w$. If a domain wall costs an energy $\sigma$ per unit wall area, the width of lowest energy is
\begin{equation}
w_K=\sqrt{\frac{\pi^3\varepsilon_0(\varepsilon_s+g)\,\sigma\,d}{7\zeta(3)P^2}},
\qquad g=\sqrt{\varepsilon_x\varepsilon_z}.
\label{eq:law}
\end{equation}
Here $\varepsilon_x$ and $\varepsilon_z$ are the relative permittivities of the film along the plane and along the normal, $\varepsilon_s$ is that of the surroundings, and $\zeta(3)=\sum_{n\ge1}n^{-3}\simeq1.202$. The square-root dependence on $d$ is Kittel's law.

The law rests on a competition. Walls run through the whole film, so their energy grows with $d$ and favours wide stripes. The stray field of the surface charge is confined to layers whose depth is proportional to the stripe width, so its energy grows with $w$ and favours narrow ones. The law fails when the two film faces interact, when metal electrodes come close, when the bound charge is screened or the polarization is no longer nearly constant, or when the domains of a thick film branch near the surfaces. The second half treats these cases.

\subsection{Model and free energy}

The film fills $|z|<d/2$. The stripes alternate along $x$ with period $2w$, and nothing depends on $y$. SI units are used throughout. Each dielectric spacer has thickness $t$ and ends at an ideal metal; the two metals are held at the same potential, taken as zero. The limit $t\to\infty$ gives thick surroundings. There is no free charge in the film or in the spacers.

Write the polarization of the film as $\mathbf P_s+\mathbf p$, where $\mathbf P_s=\pm P\hat{\mathbf z}$ is the frozen spontaneous part and $\mathbf p$ is a small induced part. The electric displacement is
\begin{equation}
\mathbf D=\varepsilon_0\mathbf E+\mathbf P_s+\mathbf p .
\end{equation}
To second order in $\mathbf p$, the material energy rises by $p_i^2/(2\varepsilon_0\chi_i)$ for each component, with $\chi_i=\varepsilon_i-1$. The energy that depends on the field is therefore
\begin{equation}
\mathcal F=\int\left[\frac{\varepsilon_0E^2}{2}+\sum_i\frac{p_i^2}{2\varepsilon_0\chi_i}\right]dV .
\label{eq:free}
\end{equation}
The spacers are described in the same way, with $\mathbf P_s=0$.

The induced part adjusts to minimize $\mathcal F$. With $\mathbf E=-\nabla\phi$ and $\phi=0$ on the metals, integration by parts gives
\begin{equation}
\int\varepsilon_0\mathbf E\cdot\delta\mathbf E\,dV
=\int\phi\,\nabla\cdot(\varepsilon_0\delta\mathbf E)\,dV
=-\int\phi\,\nabla\cdot\delta\mathbf p\,dV
=-\int\mathbf E\cdot\delta\mathbf p\,dV .
\end{equation}
The second equality uses $\nabla\cdot\delta\mathbf D=0$ at fixed $\mathbf P_s$. Setting $\delta\mathcal F=0$ then gives $p_i=\varepsilon_0\chi_iE_i$, the usual linear response. Inserted in (\ref{eq:free}), it combines the two terms:
\begin{equation}
\mathcal F=\frac12\int\sum_i\varepsilon_0\varepsilon_iE_i^2\,dV
=\frac12\int\mathbf E\cdot(\mathbf D-\mathbf P_s)\,dV .
\end{equation}
The integral of $\mathbf E\cdot\mathbf D=-\nabla\phi\cdot\mathbf D$ vanishes, because $\nabla\cdot\mathbf D=0$ and $\phi=0$ on the metals. What remains is
\begin{equation}
\mathcal F=\frac12\int\nabla\phi\cdot\mathbf P_s\,dV
=\frac12\int\rho\,\phi\,dV,
\qquad \rho=-\nabla\cdot\mathbf P_s .
\label{eq:half}
\end{equation}
The charge $\rho$ comes from the frozen polarization alone; the induced polarization enters through the permittivities. The walls are parallel to $\mathbf P_s$ and carry no charge. All of $\rho$ sits on the two faces, with surface density $+P_s(x)$ at $z=d/2$ and $-P_s(x)$ at $z=-d/2$.

\subsection{Fourier components of the surface charge}

Place a wall at $x=0$ and let $P_s=+P$ for $0<x<w$ and $-P$ for $-w<x<0$. This function is odd in $x$, so on the upper face
\begin{equation}
P_s(x)=\sum_n s_n\sin k_nx,\qquad k_n=\frac{n\pi}{w}.
\end{equation}
Its coefficients are
\begin{equation}
s_n=\frac2w\int_0^wP\sin\frac{n\pi x}{w}\,dx
=\frac{2P}{n\pi}\left(1-\cos n\pi\right).
\end{equation}
They vanish for even $n$ and equal $4P/(n\pi)$ for odd $n$. The stripes have equal widths, so the surface charge has no average.

\subsection{Potential of one component}

Away from the faces $\nabla\cdot\mathbf D=0$. In the film this reads
\begin{equation}
\varepsilon_x\frac{\partial^2\phi}{\partial x^2}
+\varepsilon_z\frac{\partial^2\phi}{\partial z^2}=0 .
\end{equation}
A component $Z(z)\sin kx$ therefore obeys
\begin{equation}
Z''=c^2k^2Z,\qquad c=\sqrt{\varepsilon_x/\varepsilon_z}.
\end{equation}
The charges on the two faces are opposite, so $\phi$ is odd in $z$. With $\phi_n$ for the amplitude at the upper face,
\begin{equation}
Z(z)=\phi_n\frac{\sinh ckz}{\sinh(ckd/2)}\quad(|z|<d/2).
\end{equation}
In the isotropic upper spacer, the solution that vanishes on the metal is
\begin{equation}
Z(z)=\phi_n\frac{\sinh k(d/2+t-z)}{\sinh kt}\quad(d/2<z<d/2+t).
\end{equation}
The normal derivatives on the two sides of the upper face are
\begin{equation}
Z'(d/2^+)=-k\coth(kt)\,\phi_n,\qquad
Z'(d/2^-)=ck\coth(ckd/2)\,\phi_n .
\end{equation}
Continuity of $D_z$, with the frozen polarization included on the film side, requires
\begin{equation}
-\varepsilon_0\varepsilon_sZ'(d/2^+)+\varepsilon_0\varepsilon_zZ'(d/2^-)=s_n .
\end{equation}
Since $\varepsilon_zc=\sqrt{\varepsilon_x\varepsilon_z}=g$, this gives
\begin{equation}
\phi_n=\frac{s_n}{\varepsilon_0k_n\left[\varepsilon_s\coth k_nt+g\coth(ck_nd/2)\right]} .
\label{eq:phin}
\end{equation}
The bracket adds the response of the spacer to that of the film. A nearby metal makes $\coth k_nt$ large and lowers the potential; so does the opposite charge on the lower face, through $\coth(ck_nd/2)$.

\subsection{Stray energy per film area}

Different sine components are orthogonal over a period, and $\sin^2$ averages to $1/2$. By (\ref{eq:half}) the upper face contributes $\frac12\cdot\frac12\sum s_n\phi_n$ per unit film area. On the lower face both charge and potential change sign, so its contribution is the same. The sum is $\frac12\sum s_n\phi_n$. With
\begin{equation}
\frac12\,\frac{s_n^2}{\varepsilon_0k_n}
=\frac12\cdot\frac{16P^2}{n^2\pi^2}\cdot\frac{w}{\varepsilon_0n\pi}
=\frac{8P^2w}{\pi^3\varepsilon_0n^3},
\end{equation}
the stray energy is
\begin{equation}
F_{\rm el}(w)=\frac{8P^2w}{\pi^3\varepsilon_0}
\sum_{n\,\rm odd}\frac{n^{-3}}{\varepsilon_s\coth(n\pi t/w)+g\coth(n\pi cd/2w)} .
\label{eq:Fel}
\end{equation}

This series was tested against a finite-difference solution of the field equation in units with $w=P=\varepsilon_0=1$. For $d=0.40$, $t=0.15$ and $(\varepsilon_x,\varepsilon_z,\varepsilon_s)=(3,1.5,2)$, where both hyperbolic factors matter, the ratio of the grid energy to the series was 0.9998.

\subsection{Thick film and thick spacers}

Let $w$ be small compared with both $cd$ and $t$. The arguments of the hyperbolic cotangents are then large, already for $n=1$, and each cotangent tends to one. The remaining sum follows by removing the even terms from $\zeta(3)$:
\begin{equation}
\sum_{n\,\rm odd}\frac1{n^3}
=\zeta(3)-\sum_{m\ge1}\frac1{(2m)^3}
=\zeta(3)-\frac{\zeta(3)}8=\frac{7\zeta(3)}8 .
\end{equation}
Hence
\begin{equation}
F_{\rm el}=Aw,\qquad
A=\frac{7\zeta(3)}{\pi^3}\,\frac{P^2}{\varepsilon_0(\varepsilon_s+g)} .
\label{eq:A}
\end{equation}
The numerical factor is $7\zeta(3)/\pi^3=0.2714$. The thickness $d$ has dropped out: in the film the leading component of the potential decays over a depth $1/(ck_1)=w/(\pi c)$, and the middle of the film carries almost no field.

In this limit the faces contribute independently. If the media above and below have permittivities $\varepsilon_1$ and $\varepsilon_2$, each face gives half of (\ref{eq:A}) with its own permittivity. The factor $1/(\varepsilon_s+g)$ is then replaced by the mean of $1/(\varepsilon_1+g)$ and $1/(\varepsilon_2+g)$.

\subsection{Minimization}

There is one wall per length $w$ along $x$, and each wall has height $d$. The wall energy per film area is therefore $\sigma d/w$, and the total is
\begin{equation}
F(w)=\frac{\sigma d}{w}+Aw .
\end{equation}
The terms of the material energy that do not depend on $w$ have been dropped. The derivative vanishes when
\begin{equation}
-\frac{\sigma d}{w^2}+A=0
\quad\Longrightarrow\quad
w_K=\sqrt{\frac{\sigma d}{A}},
\label{eq:min}
\end{equation}
which is (\ref{eq:law}) once $A$ is inserted. The second derivative $2\sigma d/w^3$ is positive, so this is a minimum. Multiplying the stationarity condition by $w$ gives $\sigma d/w_K=Aw_K$: at equilibrium the wall energy equals the stray energy, and the total is $2\sqrt{\sigma dA}$.

A larger wall energy or a more polarizable environment widens the stripes. A larger spontaneous polarization narrows them, as $1/P$ when the other parameters are held fixed.

\subsection{Fields and potential at the surface}

In the same limit $\phi_n=s_n/[\varepsilon_0k_n(\varepsilon_s+g)]$. Just outside the upper face, $E_z=-\partial_z\phi$ has components $k_n\phi_n$. The factor $k_n$ cancels, and the sum reproduces the square wave:
\begin{equation}
E_z^{\rm out}=\frac{P_s(x)}{\varepsilon_0(\varepsilon_s+g)},\qquad
E_z^{\rm in}=-\frac{c\,P_s(x)}{\varepsilon_0(\varepsilon_s+g)} .
\label{eq:fields}
\end{equation}
The inner field opposes the polarization; it is the depolarizing field. Neither field depends on $w$ or $d$.

At the middle of a stripe, $x=w/2$, the factors $\sin(n\pi/2)$ are $+1,-1,+1,\dots$ for $n=1,3,5,\dots$. The surface potential there is
\begin{equation}
\phi_0=\frac{4Pw}{\pi^2\varepsilon_0(\varepsilon_s+g)}
\left(1-\frac1{3^2}+\frac1{5^2}-\cdots\right)
=\frac{4G\,Pw}{\pi^2\varepsilon_0(\varepsilon_s+g)},
\label{eq:phi0}
\end{equation}
where $G\simeq0.916$ is Catalan's constant. Unlike the normal fields, this potential grows with the stripe width.

The in-plane field is $E_x=-\sum k_n\phi_n\cos k_nx$. To sum it, use $\sum_{n\,\rm odd}u^n/n=\frac12\ln[(1+u)/(1-u)]$ with $u=e^{i\theta}$ and $\theta=\pi x/w$. Since $(1+u)/(1-u)=i\cot(\theta/2)$, the real part gives
\begin{equation}
E_x=-\frac{2P}{\pi\varepsilon_0(\varepsilon_s+g)}\ln\cot\frac{\pi x}{2w}
\qquad(0<x<w).
\end{equation}
It diverges logarithmically at the wall, because the model lets the charge jump there. A wall of finite thickness rounds off the jump and limits the field.

\subsection{A film of 20 nm}

Take $d=20$ nm, $P=70\ \mu\mathrm{C/cm^2}$, $\sigma=130\ \mathrm{mJ/m^2}$, $\varepsilon_x=120$, $\varepsilon_z=40$ and $\varepsilon_s=300$. These are rough values of the size expected for PbTiO$_3$ between SrTiO$_3$ layers, and they serve as model parameters. They give $g=\sqrt{120\times40}=69.3$ and $c=\sqrt{120/40}=1.73$. Then
\begin{align}
A&=0.2714\times\frac{(0.70\ \mathrm{C/m^2})^2}
{(8.854\times10^{-12}\ \mathrm{F/m})(369.3)}
=4.07\times10^7\ \mathrm{J/m^3},\\
\frac{w_K^2}{d}&=\frac{\sigma}{A}
=\frac{0.130\ \mathrm{J/m^2}}{4.07\times10^7\ \mathrm{J/m^3}}=3.20\ \mathrm{nm},\\
w_K&=\sqrt{3.20\times20}\ \mathrm{nm}=8.0\ \mathrm{nm}.
\end{align}
The period is 16 nm. The wall energy is $0.130\times20/8.0=0.325\ \mathrm{J/m^2}$ of film, and the stray energy is the same. Minimizing the full series (\ref{eq:Fel}) with thick spacers also gives 8.0 nm, and between $d=20$ and 200 nm the exponent of $d$ is 0.500. The assumption of independent faces is therefore well satisfied for this film.

\section{Where the law fails}

\subsection{Symbols and results carried over}

The film has thickness $d$, spontaneous polarization $\pm P$, wall energy $\sigma$ per wall area and permittivities $\varepsilon_x,\varepsilon_z$, with $g=\sqrt{\varepsilon_x\varepsilon_z}$ and $c=\sqrt{\varepsilon_x/\varepsilon_z}$. The spacers have permittivity $\varepsilon_s$ and thickness $t$ and end at grounded metals. The stripe width is $w$ and $k_n=n\pi/w$. The energy per film area is $F=\sigma d/w+F_{\rm el}$, where $F_{\rm el}$ is the series (\ref{eq:Fel}). For $w\ll cd$ and $w\ll t$ it reduces to $Aw$, which gives $w_K=\sqrt{\sigma d/A}$. The 20 nm example has $w_K=8.0$ nm.

\subsection{Thin films: the two faces interact}

Keep the spacers thick. Each term of $F_{\rm el}$ is then a positive constant times $wT_n(w)$, with
\begin{equation}
T_n=\frac1{\varepsilon_s+g\coth(n\pi cd/2w)} .
\end{equation}
The cotangent exceeds one, so $T_n<1/(\varepsilon_s+g)$. The cotangent also rises with $w$, so $T_n$ falls and $dT_n/dw<0$. Therefore
\begin{equation}
\frac{d(wT_n)}{dw}=T_n+w\frac{dT_n}{dw}<\frac1{\varepsilon_s+g}
\quad\Longrightarrow\quad \frac{dF_{\rm el}}{dw}<A .
\end{equation}
At the true minimum $\sigma d/w^2=dF_{\rm el}/dw<A$, and hence $w>w_K$. The charge on each face lowers the magnitude of the potential at the other, which weakens the drive towards narrow stripes.

For the example's parameters, with $d$ alone varied, the full minimum lies at 4.00 nm for $d=5$ nm, as the law predicts. At $d=2$ nm it is 2.56 nm against 2.53 nm, and at $d=1$ nm it is 1.86 nm against 1.79 nm. The true width exceeds the law by 5 percent at $d=0.89$ nm. With this highly polarizable spacer the law thus holds well even where $w$ exceeds $d$; with a spacer of low permittivity the error at the same $w/d$ is much larger. At $d=1$ nm the argument of the leading cotangent is $\pi\times1.73/(2\times1.79)=1.52$, and its value is 1.10. This raises $\varepsilon_s+g\coth(\cdot)$ from 369 to 376, since most of that sum comes from the spacer.

A film of 1 nm is two or three unit cells thick, and a wall is roughly 0.5 nm thick. For these parameters the picture of sharp walls and frozen polarization becomes doubtful before the interaction of the faces matters much.

We have derived the square-root law for a thick film between thick spacers, and shown that interaction between the two faces makes the stripes wider than the law predicts, by 5 percent at $d=0.89$ nm for the example's other parameters. What remains is the formal limit of very wide stripes, the effects of nearby electrodes, carriers, strong surface fields and branching, and a comparison of the model with a real stack.

Numerical values quoted here were computed with a short program.
